## Question

An inversion layer of a silicon MOSFET lies in the plane $z=0$ at the oxide interface, in a strong perpendicular magnetic field. Charges in the oxide produce a smooth random potential energy $V(\mathbf r)$ for the electrons. Show that the macroscopic dissipative conductivity is

$$\sigma_{xx}\sim\sigma_0^{3/13}\,(\delta\sigma_{xy})^{10/13},$$

where $\sigma_0$ is the local dissipative conductivity and $\delta\sigma_{xy}$ is the rms fluctuation of the local Hall conductivity. Evaluate it for a model device.

**Premises and conventions**

1. The electron charge is $-e$, and the field of magnitude $B$ points along $-z$. The current density obeys a local law with $\mathbf E=-\nabla\phi$, where $\phi$ is the electrochemical potential expressed as a voltage:
$$J_x=\sigma_0E_x+\sigma_{xy}(\mathbf r)E_y,\qquad J_y=-\sigma_{xy}(\mathbf r)E_x+\sigma_0E_y .$$
The coefficient $\sigma_0$ is uniform and much smaller than the mean of $\sigma_{xy}$.
2. The oxide charges $+e$ and $-e$ are equally numerous, have total areal density $n_i$, and lie at independent random positions in a plane at distance $d$ from the layer. The gate is so remote that its image charges are left out.
3. The layer responds linearly: its density is $n+\delta n(\mathbf r)$ with $\delta n=-\chi V$ and constant $\chi$.
4. Level lines near the percolation threshold have the exponents of ordinary two-dimensional percolation: $\nu=4/3$ for the size and $d_h=7/4$ for the length.
5. The ratio $P=\delta\sigma_{xy}/\sigma_0$ is much larger than 1. The sign $\sim$ means equality up to a factor independent of $P$.

## Solution

### (a) The random Hall conductivity

In crossed fields the electrons drift with velocity $\mathbf E\times\mathbf B/B^2=(-E_y,E_x)/B$. Multiplication by $-e(n+\delta n)$ gives the Hall part of the current, so

$$\sigma_{xy}(\mathbf r)=\frac{en}{B}+g(\mathbf r),\qquad g=\frac{e\,\delta n}{B}=-\frac{e\chi}{B}V .$$

The level lines of $g$ are therefore the level lines of $V$.

To find $\delta n$, use Fourier components of wavenumber $q$. Let $\varepsilon_1,\varepsilon_2$ be the permittivities of oxide and silicon. A charge sheet of component $\rho_q$ on the interface has a potential that decays as $e^{-q|z|}$ on both sides. The jump of the displacement field fixes its value at $z=0$ as $\rho_q/[q(\varepsilon_1+\varepsilon_2)]$. By Green's reciprocity, a sheet in the oxide at distance $d$ produces at the interface this same potential times $e^{-qd}$. With $N_q$ the component of the net number density of oxide charges,

$$V_q=-\frac{e^2}{q(\varepsilon_1+\varepsilon_2)}\left(N_qe^{-qd}-\delta n_q\right).$$

Inserting $\delta n_q=-\chi V_q$ and solving for $\delta n_q$ gives

$$\delta n_q=\frac{q_s}{q+q_s}\,N_qe^{-qd},\qquad q_s=\frac{e^2\chi}{\varepsilon_1+\varepsilon_2}.$$

For $q_sd\gg1$ the first factor tends to 1 at the wavenumbers $q\sim1/d$ that matter. Independent positions give $N_q$ the flat spectrum $n_i$, hence

$$C(r)=\langle\delta n(0)\,\delta n(\mathbf r)\rangle=\frac{n_i}{2\pi}\int_0^\infty q\,e^{-2qd}J_0(qr)\,dq=\frac{n_i}{8\pi d^2}\left(1+\frac{r^2}{\lambda^2}\right)^{-3/2},\qquad \lambda=2d .$$

Setting $r=0$ gives the rms values

$$\delta n_0=\frac1d\sqrt{\frac{n_i}{8\pi}},\qquad \delta\sigma_{xy}\equiv g_0=\frac{e\,\delta n_0}{B}.$$

Two properties of $C$ are needed below.

- Its integral over the plane is finite (it equals $n_i$), so the correlations are short-ranged, in keeping with premise 4.
- The mean square gradient is $-\nabla^2C(0)=6\,\delta n_0^2/\lambda^2$. The field is smooth, and $|\nabla g|\sim g_0/\lambda$.

### (b) Conduction as drift and diffusion

Take the divergence of the current. The uniform part $en/B$ contributes nothing because $\mathbf E$ is curl-free. The rest gives

$$\nabla\cdot\mathbf J=\mathbf v\cdot\nabla\phi-\sigma_0\nabla^2\phi=0,\qquad \mathbf v=(\partial_yg,\,-\partial_xg).$$

This is the steady equation for the concentration $\phi$ of markers that diffuse with diffusivity $\sigma_0$ and drift with velocity $\mathbf v$. Since $\mathbf v\cdot\nabla g=0$, the drift follows the level lines of $g$. In this auxiliary problem diffusivity is measured in siemens, and "time" in square metres per siemens.

The macroscopic coefficients of the two problems must also agree. Write $\mathbf J^{(g)}$ for the current without the part due to $en/B$. The marker flux is

$$\mathbf v\phi-\sigma_0\nabla\phi=\mathbf J^{(g)}+\bigl(\partial_y(g\phi),\,-\partial_x(g\phi)\bigr).$$

Consider a large periodic cell with mean field $E$ along $x$, so that $\phi=-Ex$ plus a periodic function. Then $g\phi$ has equal values at the two ends of every line parallel to $y$, and $\partial_y(g\phi)$ averages to zero. The mean $x$ components of flux and current coincide. The part due to $en/B$ adds to $J_x$ a term proportional to the mean of $E_y$, which is zero. Hence **$\sigma_{xx}$ equals the effective diffusivity of the markers.**

The macroscopic Hall conductivity is $en/B$. Indeed, the reflection $y\to-y$ turns $g(x,y)$ into $-g(x,-y)$, which has the same statistics as $g$ by premise 2. It also reverses the Hall coefficient produced by $g$, which must therefore vanish.

### (c) The percolating level

Let $u=g/g_0$, and let $p(c)$ be the probability that the region $u<c$ connects the left and right sides of a large square. If it does not, the region $u>c$ connects top and bottom. The two events exclude each other, so their probabilities add up to 1.

At $c=0$, the symmetry under $u\to-u$ and under a quarter turn makes the two probabilities equal. Thus $p(0)=1/2$ for every size of the square. At a percolation threshold $c_c$, the limit of $p$ for large squares jumps from 0 (for $c<c_c$) to 1 (for $c>c_c$). A value of $1/2$ at every size is compatible with this only if $c_c=0$. The level $V=0$ is therefore the percolating one.

### (d) Geometry of the long contours

Take the largest closed level lines at $|u|=\epsilon\ll1$. By premise 4 their diameter and length are

$$\xi\sim\lambda\,\epsilon^{-\nu},\qquad L\sim\lambda\left(\frac{\xi}{\lambda}\right)^{d_h}=\lambda\,\epsilon^{-\nu d_h}.$$

These lines form a bundle that spans a range of $u$ of order $\epsilon$. Since $|\nabla u|\sim1/\lambda$, the width of the bundle is

$$w\sim\lambda\,\epsilon .$$

By scaling there is about one such bundle per area $\xi^2$. The bundles fill the area fraction

$$f\sim\frac{Lw}{\xi^2}\sim\epsilon^{\,2\nu+1-\nu d_h}=\epsilon^{4/3}.$$

### (e) Balance of drift and diffusion

The drift speed is $v\sim g_0/\lambda$. A marker needs the time $t_v$ to go round a contour and the time $t_D$ to diffuse out of the bundle:

$$t_v\sim\frac Lv\sim\frac{\lambda^2}{g_0}\,\epsilon^{-\nu d_h},\qquad t_D\sim\frac{w^2}{\sigma_0}\sim\frac{\lambda^2}{\sigma_0}\,\epsilon^2 .$$

They are equal at $\epsilon=\epsilon_*$, where $\epsilon_*^{\nu d_h+2}=1/P$. With $\nu d_h=7/3$,

$$\epsilon_*=P^{-1/(\nu d_h+2)}=P^{-3/13},\qquad \xi_*\sim\lambda P^{4/13}.$$

It remains to show that these contours dominate. The contribution of a class of markers to the diffusivity is (area fraction) × (step)² / (time per step), with successive steps taken as independent.

**Wider bundles, $\epsilon>\epsilon_*$.** Here $t_v<t_D$. The marker circulates until it diffuses out, so it makes a step $\xi$ in each time $t_D$:

$$f\,\frac{\xi^2}{t_D}\sim\frac{Lw\,\sigma_0}{w^2}=\sigma_0\frac Lw\sim\sigma_0\,\epsilon^{-(\nu d_h+1)}=\sigma_0\,\epsilon^{-10/3}.$$

This grows as $\epsilon$ decreases towards $\epsilon_*$.

**Narrower strips, $\epsilon<\epsilon_*$.** The marker leaves the strip before it has gone round, but it remains in the surrounding bundle of level $\epsilon_*$ for a time $t_*=t_D(\epsilon_*)$. In that time it drifts a path $vt_*\sim L(\epsilon_*)$ and is displaced by about $\xi_*$. The contribution is

$$f(\epsilon)\,\frac{\xi_*^2}{t_*}\propto\epsilon^{4/3},$$

which falls as $\epsilon$ decreases below $\epsilon_*$.

The contributions peak at $\epsilon_*$. Divide the levels into bands $\epsilon=2^k\epsilon_*$ with integer $k$. The contributions then form two geometric series with ratios $2^{-10/3}$ (upwards) and $2^{-4/3}$ (downwards). Their sum lies between 1 and 1.77 times the peak term, whatever the value of $P$. The peak term therefore fixes the power law:

$$\sigma_{xx}\sim\sigma_0\,\epsilon_*^{-10/3}=\sigma_0P^{10/13}.$$

Inserting $P=\delta\sigma_{xy}/\sigma_0$ gives

$$\boxed{\;\sigma_{xx}=A\,\sigma_0^{3/13}\,(\delta\sigma_{xy})^{10/13}\;}$$

where $A$ is a number that does not depend on $P$ and that the scaling argument leaves undetermined.

**Check.** At the balance point $t_*\sim L/v$, so the peak term is also $f\xi_*^2/t_*\sim vw=g_0\epsilon_*=g_0P^{-3/13}$, which is the same result.

### (f) Numerical illustration

The field is $B=$ 10 T. The model device has these assumed parameters:

| Quantity | Assumed value |
|---|---|
| mean electron density $n$ | 4 × 10¹¹ cm⁻² |
| oxide charge density $n_i$ | 2 × 10¹¹ cm⁻² |
| distance $d$ | 50 nm |
| response coefficient $\chi$ | 10¹⁴ cm⁻² eV⁻¹ |
| relative permittivity of the oxide | 4 |
| local conductivity $\sigma_0$ | 2.5 × 10⁻⁴ $e^2/h$ |
| prefactor $A$ | 1 |

Here $h$ is Planck's constant. For silicon the compiled static dielectric constant is 11.7 (Ioffe Institute, 300 K).

**Premises.** The screening parameter is $q_sd=$ 57.6. Keeping the factor $q_s/(q+q_s)$ would change the variance of $\delta n$ by less than one twentieth, so the limit used in (a) serves. The density fluctuation is $\delta n_0=$ 1.78 × 10¹⁰ cm⁻², less than one twentieth of $n$. The corresponding rms potential energy is $\delta n_0/\chi=$ 0.178 meV. The mean Hall conductivity is $en/B=$ 1.65 $e^2/h$, more than a thousand times $\sigma_0$.

**Balance.** The Hall fluctuation and the ratio $P$ are

$$\delta\sigma_{xy}=\frac{e\,\delta n_0}{B},\qquad P=\frac{\delta\sigma_{xy}}{\sigma_0},$$

with values $\delta\sigma_{xy}=$ 0.0738 $e^2/h$ and $P=$ 295. With unit prefactors in the scaling relations:

| Quantity at the balance point | Value |
|---|---|
| level $\epsilon_*=P^{-3/13}$ | 0.269 |
| contour diameter $\xi_*$ | 575 nm |
| contour length $L$ | 2140 nm |
| bundle width $w$ | 26.9 nm |

The magnetic length $\sqrt{\hbar/(eB)}=$ 8.11 nm is less than one third of $w$.

**Result.**

$$\sigma_{xx}=A\,\sigma_0P^{10/13}$$

gives $\sigma_{xx}=$ 0.0199 $e^2/h$ for the model device. This is 79.4 times the local value $\sigma_0$. Doubling $\sigma_0$ at fixed $\delta\sigma_{xy}$ multiplies $\sigma_{xx}$ by $2^{3/13}=$ 1.17.